# The width at which a polar quantum well emits at its bulk gap

## Problem

A quantum well of width $L$ carries a uniform built-in field of magnitude $F$. The field pushes the electron against one interface and the hole against the other. Confinement raises the transition energy, while the potential drop across the well lowers it. At some width the two effects cancel.

Use the effective-mass approximation with one conduction band and one valence band, both parabolic. Leave out the Coulomb attraction between electron and hole. Take $m_e=0.2$ and $m_h=1.5$ along the growth axis, in units of the free-electron mass $m_0$, and $F=1$ MV/cm, so that $eF=0.1$ eV/nm.

(a) Express the transition energy $E_{tr}$ through the gap $E_g$ of the well material, the two confinement energies, and $eFL$.

(b) Find each confinement energy in the triangular-well model: an impenetrable wall at the particle's own interface, a linear potential behind it, and no second interface.

(c) Find the width $L^*$ at which $E_{tr}=E_g$.

(d) Where are the two particles at this width, and how much kinetic energy do they have?

(e) Restore the second interface as a hard wall. Is the crossing still unique, and how far does it move?

## Hints

1. The field tilts both band edges by the same amount. Count each confinement energy from the band edge at that particle's own interface.
2. Choose a length unit that makes the kinetic and potential coefficients equal. What remains is Airy's equation.
3. Divide a confinement energy by $eF$ and ask what the resulting length means.
4. For (d), look for a combination of $y$ and $y'$ whose derivative is a polynomial times $y^2$, given $y''=uy$.
5. For (e), ask what happens to a ground-state energy when the region open to the particle grows.

## Solution

### (a) Transition energy

Let $Z$ run across the well from the electron's interface, $Z=0$, to the hole's, $Z=L$. The band edges are

$$E_c(Z)=E_c(0)+eFZ,\qquad E_v(Z)=E_c(Z)-E_g .$$

The electron sits near the lowest point of the conduction band, so its energy is $E_c(0)+E_e$. A hole lowers its energy by moving to where the valence edge is highest, which is $Z=L$. Hole energy counts downwards, so the empty valence state lies at $E_v(L)-E_h=E_c(0)+eFL-E_g-E_h$. The difference of the two levels is

$$E_{tr}=E_g+E_e+E_h-eFL .$$

Here $E_g$ belongs to the well material at the same strain and temperature. At fixed $F$ and masses, a change of either that moves the band edges rigidly shifts both sides of $E_{tr}=E_g$ equally and leaves the crossing in place. In a polar well, strain also changes $F$ through the piezoelectric polarization, and that does move the crossing.

### (b) Triangular-well energies

For either particle let $z\ge 0$ be the distance from its own interface and $m$ its mass, now with $m_0$ included. Then

$$-\frac{\hbar^2}{2m}\psi''+eFz\,\psi=E\psi,\qquad \psi(0)=0 .$$

Put $z=l\xi$. The kinetic coefficient becomes $\hbar^2/2ml^2$ and the potential coefficient $eFl$. Equating them fixes the units of length and energy:

$$l=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad \varepsilon_0=eFl .$$

With $E=\varepsilon\,\varepsilon_0$ the equation reads $d^2\psi/d\xi^2=(\xi-\varepsilon)\psi$. Its solutions are $\mathrm{Ai}(\xi-\varepsilon)$, which decays at large $\xi$, and $\mathrm{Bi}(\xi-\varepsilon)$, which grows and is discarded. The wall requires $\mathrm{Ai}(-\varepsilon)=0$. The first zero of Ai lies at $-a_1$ with $a_1=2.3381$, so the ground state has

$$E=a_1\varepsilon_0=a_1\,eFl .$$

With $\hbar^2/2m_0=0.03810$ eV nm²,

$$l_e=\left(\frac{0.03810}{0.2\times0.1}\right)^{1/3}=1.240\ \text{nm},\qquad l_h=\left(\frac{0.03810}{1.5\times0.1}\right)^{1/3}=0.633\ \text{nm}.$$

Multiplying by $a_1eF$ gives $E_e=0.2898$ eV and $E_h=0.1481$ eV. Their sum is $0.4379$ eV.

### (c) Crossing width

In this model the confinement energies do not depend on $L$. The transition energy therefore falls linearly with width and meets the gap once, where $eFL^*=E_e+E_h$:

$$L^*=a_1(l_e+l_h)=a_1\left(\frac{\hbar^2}{2m_0eF}\right)^{1/3}\left(m_e^{-1/3}+m_h^{-1/3}\right),$$

with the masses in the last bracket in units of $m_0$. Numerically,

$$L^*=\frac{0.4379\ \text{eV}}{0.1\ \text{eV/nm}}=4.379\ \text{nm}\approx 4.4\ \text{nm}.$$

Diagonalizing the two Hamiltonians on a grid, in a box 12 nm wide so that the second wall is out of reach, also gives 4.379 nm.

Narrower wells have $E_{tr}>E_g$ and wider ones $E_{tr}<E_g$. The width scales as $F^{-1/3}$: a field 10% weaker raises it by the factor $0.9^{-1/3}=1.036$. The electron supplies about two thirds of $L^*$ because it is lighter.

### (d) Positions and kinetic energy

The length $E/eF=a_1l$ is the classical turning distance, where the potential energy equals the total energy. It is 2.898 nm for the electron and 1.481 nm for the hole, and these add up to $L^*$. At the crossing the two turning points therefore coincide. At that one plane the electron level touches the conduction edge and the hole level touches the valence edge, so the levels are one bulk gap apart.

The mean positions follow from an identity. Let $y(u)=\mathrm{Ai}(u)$, so $y''=uy$, and let $f(u)$ be a polynomial. Differentiate

$$G=f\,(uy^2-y'^2)+f'yy'-\tfrac12f''y^2 .$$

Since $(uy^2-y'^2)'=y^2+2uyy'-2y'uy=y^2$ and $(yy')'=y'^2+uy^2$,

$$G'=f'(uy^2-y'^2)+fy^2+f''yy'+f'(y'^2+uy^2)-\tfrac12f'''y^2-f''yy' .$$

The terms in $y'^2$ and $yy'$ cancel, which leaves

$$G'=\left(2uf'+f-\tfrac12f'''\right)y^2 .$$

Integrate from $u=-a_1$ to infinity. $G$ vanishes at infinity. At the lower end $y=0$, so $G(-a_1)=-f(-a_1)S$ with $S=[\mathrm{Ai}'(-a_1)]^2$, and the integral equals $+f(-a_1)S$. Three choices of $f$ give

- $f=1$: $\int y^2du=S$;
- $f=u$: $3\int uy^2du=-a_1S$, so $\langle u\rangle=-a_1/3$;
- $f=u^2$: $5\int u^2y^2du=a_1^2S$, so $\langle u^2\rangle=a_1^2/5$.

Because $\xi=u+a_1$, the mean distance from the wall is $\langle z\rangle=\tfrac23a_1l$, two thirds of the turning distance. The mean separation of electron and hole at the crossing is then

$$L^*-\tfrac23a_1(l_e+l_h)=\tfrac13L^*=1.460\ \text{nm}.$$

The kinetic energy operator $T$ acts on the state as $T\psi=(E-eFz)\psi=-\varepsilon_0u\,\psi$. Hence

$$\langle T\rangle=\frac{a_1\varepsilon_0}{3}=\frac E3,\qquad \langle T^2\rangle=\frac{a_1^2\varepsilon_0^2}{5}=\frac{E^2}{5}.$$

The second moment measures the error of the parabolic band. In a simple two-band picture the kinetic energy $K$ obeys $K(1+K/E_g)=T$, so $K\approx T-T^2/E_g$ for $K\ll E_g$. To first order the electron level shifts by $-E_e^2/5E_g$. For a gap of roughly 3.4 eV this is $-4.9$ meV, which moves the crossing by only about $-0.05$ nm.

### (e) The second wall

With hard walls at both ends, widening the well extends the region open to each particle and leaves the potential near its own interface unchanged. Every wave function allowed before is still allowed, so by the variational principle neither confinement energy can rise. The term $-eFL$ falls strictly, and so does $E_{tr}$. Since $E_{tr}-E_g$ is large and positive for very narrow wells and negative for wide ones, there is one crossing. Removing the second wall lowers the energies, so the triangular model underestimates them, and the hard-wall crossing lies above $L^*$.

To find the shift, keep both Airy functions. A combination that vanishes at $\xi=0$ and at $\xi=w=L/l$ exists if

$$\mathrm{Ai}(-\varepsilon)\,\mathrm{Bi}(w-\varepsilon)=\mathrm{Ai}(w-\varepsilon)\,\mathrm{Bi}(-\varepsilon).$$

Write $\varepsilon=a_1+\delta$ and $s=w-a_1$. For small $\delta$, $\mathrm{Ai}(-a_1-\delta)\approx-\delta\,\mathrm{Ai}'(-a_1)$; elsewhere $\delta$ may be dropped. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$, taken at the zero of Ai, gives $\mathrm{Bi}(-a_1)=-1/[\pi\mathrm{Ai}'(-a_1)]$. The minus signs cancel:

$$\delta\approx\frac{\mathrm{Ai}(s)}{\pi[\mathrm{Ai}'(-a_1)]^2\,\mathrm{Bi}(s)}.$$

At $L=L^*$ the electron level rises by $\varepsilon_0\delta=6.06$ meV in this approximation and by 6.74 meV from the full condition. The rise of the hole level is negligible, because its wave function has died out long before the far wall. Solving the full condition for both particles puts the crossing at 4.439 nm, 0.06 nm above the triangular value.

In narrow wells the triangular model does worse. At 3 nm the far wall stands almost at the electron's turning point. The model gives $E_{tr}-E_g=0.4379-0.3=0.138$ eV, against 0.202 eV with both walls. Here the flat-box function $\sin(\pi z/L)$ is a better start for the electron:

$$E_e\approx\frac{\pi^2\hbar^2}{2m_eL^2}+\frac{eFL}{2}=\frac{\pi^2\times0.03810}{0.2\times9}+0.15=0.359\ \text{eV}.$$

With the triangular hole energy this gives $0.359+0.148-0.300=0.207$ eV.

## Variation 1: barriers of finite height

*The interfaces are steps of $U_e=0.30$ eV and $U_h=0.12$ eV, with flat barriers and the well's masses throughout. Where is the crossing now?*

First give the near wall a finite height $U$ and keep the far one away. For $z<0$ the bound state is $e^{\kappa z}$ with $\kappa^2=2m(U-E)/\hbar^2$. Since $2ml^2/\hbar^2=1/\varepsilon_0$, we have $\kappa l=\sqrt{U/\varepsilon_0-\varepsilon}$. Continuity of $\psi'/\psi$ at $z=0$ gives

$$\frac{\mathrm{Ai}'(-\varepsilon)}{\mathrm{Ai}(-\varepsilon)}=\sqrt{\frac{U}{\varepsilon_0}-\varepsilon}.$$

The lowest roots are $E_e=0.199$ eV and $E_h=0.094$ eV, both well below the hard-wall values. Their sum divided by $eF$ is 2.93 nm. Diagonalization with both steps present gives 2.97 nm.

For high barriers the correction takes a simple form. Put $\varepsilon=a_1-\eta$ with small $\eta$. Then $\mathrm{Ai}(-a_1+\eta)\approx\eta\,\mathrm{Ai}'(-a_1)$, the left side is about $1/\eta$, and so $\eta\approx1/\kappa l$. The energy falls by $\varepsilon_0\eta=eF/\kappa$, as if the wall had moved back by the penetration length $1/\kappa$. The crossing width therefore shrinks by about $1/\kappa_e+1/\kappa_h$.

With both steps ten times higher and the field held fixed, the hard-wall energies give

$$\frac1{\kappa_e}=\sqrt{\frac{0.03810}{0.2\,(3.0-0.290)}}=0.27\ \text{nm},\qquad \frac1{\kappa_h}=\sqrt{\frac{0.03810}{1.5\,(1.2-0.148)}}=0.16\ \text{nm}.$$

Subtracting both from 4.44 nm leaves about 4.0 nm; diagonalization gives 4.03 nm. The approach to the hard-wall limit is slow, because the penetration length falls only as $U^{-1/2}$. The original steps are too low for this expansion.

## Variation 2: the exciton

*Restore the Coulomb attraction, with relative permittivity $\epsilon_r=9.5$. How does the crossing move?*

Keep the growth-axis wave functions fixed and take the in-plane trial function $e^{-\rho/\lambda}$, where $\rho$ is the in-plane separation. Its gradient has magnitude $1/\lambda$ times the function, so the kinetic energy is $\hbar^2/2\mu\lambda^2$, with $\mu$ the in-plane reduced mass. The normalized density is $(2/\pi\lambda^2)e^{-2\rho/\lambda}$. With $C=e^2/4\pi\epsilon_0\epsilon_r$ ($\epsilon_0$ being the vacuum permittivity) and $d=|z_e-z_h|$ on a common axis,

$$W(\lambda)=\frac{\hbar^2}{2\mu\lambda^2}-C\left\langle\int_0^\infty\frac{4\rho\,e^{-2\rho/\lambda}}{\lambda^2\sqrt{\rho^2+d^2}}\,d\rho\right\rangle_d .$$

If $d=0$, the integral is $2/\lambda$. The minimum then lies at $\lambda=\hbar^2/2\mu C$ with $W=-2\mu C^2/\hbar^2$, four times the three-dimensional binding energy $\mu C^2/2\hbar^2$. Separating the charges weakens the binding.

In the hard-wall well at its crossing, with the hole mass 1.5 in the plane as well, the minimum is $-32.6$ meV. A trial function cannot give too low an energy, so the binding in this model is at least 32.6 meV. An in-plane hole mass of 0.5 changes the estimate only to 29.5 meV.

Between 4 and 5 nm the hard-wall transition falls by 0.111 eV, so this binding should narrow the crossing well by about $0.0326/0.111=0.29$ nm. Recalculating the binding at each width gives a crossing at 4.13 nm, down from 4.44 nm. With the finite barriers of Variation 1 it moves from 2.97 to 2.67 nm. Because the binding is a lower bound, these widths are upper bounds. Letting the in-plane shape and the growth-axis functions relax raises the 32.6 meV to about 35 meV and lowers both crossings by 0.02 to 0.03 nm.

**Comparison with a real well.** The parameters are roughly those of a GaN well between AlGaN barriers with about 20% aluminium. The gap, permittivity and band steps are rough typical values, and the hole mass is the less certain of the two masses. Of the assumptions tested here, the impenetrable wall causes the largest error in the crossing width: finite steps take the crossing from 4.4 to about 3.0 nm, and the exciton takes it to between 2.6 and 2.7 nm when the line is compared with the bare gap. Bulk material emits from its own exciton, $\mu C^2/2\hbar^2\approx27$ meV below the gap with these parameters, so the well's line meets the bulk exciton line at about 2.9 nm. These values assume flat barriers. Barriers in a polar multilayer can carry a field opposite to that in the well; one of equal strength would raise the 3.0 nm value by about 0.15 nm. The 4.4 nm result thus describes the idealized model and should not be used as a design width for these barriers.

Other effects are smaller or concern operation. One monolayer, about 0.26 nm, changes the potential drop by 26 meV. Opposite sheets of $n$ electrons and holes per area reduce the field between them by $en/\epsilon_0\epsilon_r$, which is 10% of $F$ at about $5\times10^{11}$ cm$^{-2}$. The carriers lie closer together than the interfaces, so the potential drop across the whole well falls by less than 10%. The electron Fermi energy at that density is about 6 meV at zero temperature, so band filling is slight. At the finite-barrier crossing the hole lies only about 26 meV below its barrier edge with these rough steps, which is comparable with $kT$ at 300 K, so thermal escape of holes can be a concern; the electron has 97 meV. The hole depth assumes flat barriers and is sensitive to how the steps are divided: moving 0.04 eV from one step to the other gives 57 or 3 meV, while the crossing stays between 2.9 and 3.0 nm. The field is about a third of a rough breakdown field of 3 MV/cm. The drop across the 4.4 nm well is 13% of the gap, so the valence edge at one side stays far below the conduction edge at the other, and interband tunnelling inside the well is ruled out. The remaining values are in the numerical output.

## Calculated quantities

```
Electron mass: 0.2 m0
Hole mass: 1.5 m0
Field: 1.0 MV/cm
Force eF: 0.1 eV/nm
hbar^2/(2 m0): 0.03810 eV nm^2
Airy constant a1: 2.3381
Airy length, electron: 1.240 nm
Airy length, hole: 0.633 nm
Airy energy, electron: 0.1240 eV
Airy energy, hole: 0.0633 eV
Triangular energy, electron: 0.2898 eV
Triangular energy, hole: 0.1481 eV
Sum of triangular energies: 0.4379 eV
Crossing width, triangular: 4.379 nm
Same from diagonalization: 4.379 nm
Turning distance, electron: 2.898 nm
Turning distance, hole: 1.481 nm
Mean e-h separation at crossing: 1.460 nm
Far-wall rise, electron: 6.74 meV
Same, first order: 6.06 meV
Far-wall rise, hole: 0.0000 meV
Crossing width, two hard walls: 4.439 nm
Same at 8 MV/cm: 2.220 nm
Hard walls, E_tr - E_g at 3 nm: 0.202 eV
Hard walls, E_tr - E_g at 4 nm: 0.051 eV
Hard walls, E_tr - E_g at 5 nm: -0.060 eV
Hard walls, E_tr - E_g at 6 nm: -0.162 eV
Band step, electron (rough): 0.30 eV
Band step, hole (rough): 0.12 eV
One finite step, electron level: 0.199 eV
One finite step, hole level: 0.094 eV
Crossing width, finite barriers: 2.97 nm
Crossing width, steps x 3: 3.66 nm
Crossing width, steps x 10: 4.03 nm
Electron level at finite crossing: 0.203 eV
Hole level at finite crossing: 0.094 eV
Relative permittivity (rough): 9.5
Exciton binding, hard crossing: 32.6 meV
Same, in-plane hole mass 0.5 m0: 29.5 meV
Squared e-h overlap, hard crossing: 0.195
Crossing, hard walls + exciton: 4.13 nm
Crossing, finite + exciton: 2.67 nm
Bulk gap (rough): 3.4 eV
Nonparabolic shift, electron: -4.9 meV
Monolayer (rough): 0.26 nm
Monolayer times eF: 26 meV
Sheet density for 10% screening: 5.25e+11 cm^-2
Electron Fermi energy at it, T = 0: 6.3 meV
Temperature: 300 K
Thermal energy kT: 25.9 meV
Hole level spacing, triangular: 111 meV
Electron escape depth: 97 meV
Hole escape depth: 26 meV
Field / rough breakdown field: 0.33
Potential drop / gap: 0.13
```
